# Franz two-band and single-band tunnelling compared at midgap: verification in Python

```python
# Result under test: with the same band-edge mass m, the Franz two-band decay
# constant kF and the single-band parabolic one kP obey
#     kF / kP = sqrt(1 - phi/Eg),   equal to 1/sqrt(2) at midgap.
# Eg: insulator gap; phi: depth of the electron energy below the conduction edge;
# amplitude ~ exp(-k x); exponent S = 2 k d for an insulator of thickness d.
# The two bands are mirror images whose curvature comes from their coupling P*k.
# Internal units: eV and nm.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import digamma

# Rough typical values for thin amorphous Al2O3 with a near-midgap metal
gap = 6.4
barrier = gap / 2
mass = 0.4                  # in free-electron masses
thickness = 3.0
channel_barrier = 2.7       # rough value for an IGZO channel
bias = 0.3                  # V across the insulator
breakdown_field = 8.0       # MV/cm, rough
optical_permittivity = 3.0  # rough
valence_mass_factor = 5.0   # illustrative heavy valence band
diagonal_share = 0.4        # illustrative share of diagonal curvature
temperature = 300.0
thickness_error = 0.1

free_curvature = const.hbar**2 / (2 * const.m_e) / const.e * 1e18
curvature = free_curvature / mass       # hbar^2/(2m), eV nm^2
coupling = np.sqrt(curvature * gap)     # P, eV nm


def kappa_single(phi):
    return np.sqrt(phi / curvature)


def kappa_franz(phi):
    return np.sqrt(phi * (1 - phi / gap) / curvature)


# ---- Bands and complex bands straight from the 2x2 Hamiltonian ----
def hamiltonian(k, diag_c, diag_v, p):
    return np.array([[gap + diag_c * k**2, p * k],
                     [p * k, diag_v * k**2]])


def edge_masses(diag_c, diag_v, p):
    k = 0.02
    low, high = np.linalg.eigvalsh(hamiltonian(k, diag_c, diag_v, p))
    return free_curvature * k**2 / (high - gap), -free_curvature * k**2 / low


def kappa_from_determinant(phi, diag_c, diag_v, p):
    def secular(kappa):
        h = hamiltonian(1j * kappa, diag_c, diag_v, p)
        return np.linalg.det(h - (gap - phi) * np.eye(2)).real
    return brentq(secular, 1e-6, kappa_single(phi), xtol=1e-13)


mass_c, mass_v = edge_masses(0.0, 0.0, coupling)
assert abs(mass_c / mass - 1) < 1e-4
assert abs(mass_v / mass - 1) < 1e-4
for phi in (0.3, 1.5, channel_barrier, barrier, 5.0):
    found = kappa_from_determinant(phi, 0.0, 0.0, coupling)
    assert abs(found / kappa_franz(phi) - 1) < 1e-8

# ---- Wave equations in first-order form: d(state)/dx = generator * state ----
sigma_x = np.array([[0, 1], [1, 0]], dtype=complex)
sigma_z = np.diag([1.0, -1.0])


def generator_two_band(phi):
    energy = gap / 2 - phi              # measured from midgap
    return 1j / coupling * sigma_x @ (energy * np.eye(2) - gap / 2 * sigma_z)


def generator_single(phi):
    return np.array([[0, 1], [phi / curvature, 0]], dtype=complex)


for phi in (0.3, channel_barrier, barrier):
    rate = np.max(np.linalg.eigvals(generator_two_band(phi)).real)
    assert abs(rate / kappa_franz(phi) - 1) < 1e-8

lead_k = kappa_single(barrier)          # matched single-band leads


def transmission(two_band, width, drop=0.0, slices=1):
    # Start from the outgoing wave and integrate back to the entrance.
    if two_band:                        # gapless leads, same band velocity
        state = np.array([1, 1], dtype=complex) / np.sqrt(2)
    else:
        state = np.array([1, 1j * lead_k])
    step = width / slices
    for j in reversed(range(slices)):
        phi = barrier - drop * (j + 0.5) / slices
        gen = generator_two_band(phi) if two_band else generator_single(phi)
        state = expm(-gen * step) @ state
    if two_band:
        incoming = (state[0] + state[1]) / np.sqrt(2)
    else:
        incoming = (state[0] + state[1] / (1j * lead_k)) / 2
    return 1 / abs(incoming)**2


t_single = transmission(False, thickness)
t_franz = transmission(True, thickness)
slope_single = np.log(t_single / transmission(False, thickness + 1)) / 2
slope_franz = np.log(t_franz / transmission(True, thickness + 1)) / 2
assert abs(slope_single / kappa_single(barrier) - 1) < 1e-7
assert abs(slope_franz / kappa_franz(barrier) - 1) < 1e-7
assert abs(slope_franz / slope_single - 1 / np.sqrt(2)) < 1e-7

s_single = 2 * kappa_single(barrier) * thickness
s_franz = 2 * kappa_franz(barrier) * thickness
gain = t_franz / t_single
assert abs(np.log(gain) - (1 - 1 / np.sqrt(2)) * s_single) < 1e-6
equal_width = s_single / (2 * slope_franz)
assert abs(equal_width / thickness - np.sqrt(2)) < 1e-6
apparent_mass = free_curvature * slope_franz**2 / barrier
assert abs(apparent_mass / mass - 0.5) < 1e-6

# ---- Unequal masses: diagonal curvature in the valence band only ----
inverse = 1 / valence_mass_factor
heavy_diag = curvature * (1 - inverse)
mass_c, mass_v = edge_masses(0.0, heavy_diag, coupling)
assert abs(mass_c / mass - 1) < 1e-4
assert abs(mass_v / (mass * valence_mass_factor) - 1) < 1e-4
for phi in (1.0, channel_barrier, barrier, 5.0):
    found = kappa_from_determinant(phi, 0.0, heavy_diag, coupling)
    formula = kappa_franz(phi) / np.sqrt(1 - phi / gap * (1 - inverse))
    assert abs(found / formula - 1) < 1e-8
k_heavy = kappa_from_determinant(barrier, 0.0, heavy_diag, coupling)
ratio_heavy = k_heavy / kappa_single(barrier)
assert abs(ratio_heavy - np.sqrt(mass_v / (mass_c + mass_v))) < 1e-4

# ---- Equal masses, part of the curvature from opposite diagonal terms ----
diag = diagonal_share * curvature
p_share = coupling * np.sqrt(1 - diagonal_share)
mass_c, mass_v = edge_masses(diag, -diag, p_share)
assert abs(mass_c / mass - 1) < 1e-4 and abs(mass_v / mass - 1) < 1e-4
k_share = kappa_from_determinant(barrier, diag, -diag, p_share)
ratio_share = k_share / kappa_single(barrier)
y_root = (1 - np.sqrt(1 - diagonal_share**2)) / (2 * diagonal_share**2)
assert abs(ratio_share - np.sqrt(2 * y_root)) < 1e-8

# ---- Bias: exponent of the tilted barrier, checked by sliced transmission ----
def tilted_exponent(kappa):
    mean = quad(lambda z: kappa(barrier - bias * z), 0, 1)[0]
    return 2 * thickness * mean


s_single_bias = tilted_exponent(kappa_single)
s_franz_bias = tilted_exponent(kappa_franz)
# Matched leads give T close to 4 exp(-S); the remaining prefactor change is
# second order in bias/barrier, below 0.01 in the logarithm.
for two_band, s_bias in ((False, s_single_bias), (True, s_franz_bias)):
    t_bias = transmission(two_band, thickness, bias, 200)
    assert abs(-np.log(t_bias / 4) - s_bias) < 0.01
field = bias / thickness * 10           # V/nm to MV/cm

# ---- Image force between two metal plates ----
def image_shape(z):
    return -np.euler_gamma - 0.5 * (digamma(z) + digamma(1 - z))


n = np.arange(1, 100001)
direct = 1 / (2 * 0.3) + np.sum(n / (n**2 - 0.3**2) - 1 / n)
assert abs(direct - image_shape(0.3)) < 1e-8
image_scale = (const.e / (8 * np.pi * const.epsilon_0) * 1e9
               / (optical_permittivity * thickness))
z_grid = (np.arange(20000) + 0.5) / 20000
shift = image_scale * image_shape(z_grid)
image_centre = image_scale * image_shape(0.5)
# Both edges move into the gap, so the energy stays at midgap; mass held fixed.
image_factor = np.mean(np.sqrt(np.maximum(0, 1 - shift / barrier)))

# ---- Thermal spread: average of exp(-change of S) over -df/dE ----
kt = const.k * temperature / const.e


def thermal_gain(kappa):
    def integrand(t):
        change = 2 * thickness * (kappa(barrier - kt * t) - kappa(barrier))
        return np.exp(-change) / (4 * np.cosh(t / 2)**2)
    return quad(integrand, -30, 30, points=[0], limit=200)[0]


heat_single = thermal_gain(kappa_single)
heat_franz = thermal_gain(kappa_franz)
angle = np.pi * kt * s_single / (2 * barrier)
assert abs(heat_single - angle / np.sin(angle)) < 3e-3
assert abs(heat_franz - 1) < 0.1 * (heat_single - 1)

# ---- Output ----
print("INPUTS (rough typical or illustrative values)")
print(f"gap = {gap:.1f} eV")
print(f"midgap barrier = {barrier:.1f} eV")
print(f"band-edge mass = {mass:.2f} m0")
print(f"thickness = {thickness:.1f} nm")
print(f"hbar^2/(2 m0) = {free_curvature:.5f} eV nm^2")
print(f"hbar^2/(2 m) = {curvature:.5f} eV nm^2")
print(f"coupling P = {coupling:.4f} eV nm")
print("MIDGAP RESULTS")
print(f"single-band kappa = {kappa_single(barrier):.3f} 1/nm")
print(f"two-band kappa = {kappa_franz(barrier):.3f} 1/nm")
print(f"kappa ratio from slab transmission = {slope_franz/slope_single:.5f}")
print(f"single-band exponent S = {s_single:.2f}")
print(f"two-band exponent S = {s_franz:.2f}")
print(f"single-band transmission, matched leads = {t_single:.2e}")
print(f"two-band transmission, matched leads = {t_franz:.2e}")
print(f"two-band/single-band transmission = {gain:.2e}")
print(f"two-band thickness for single-band S = {equal_width:.2f} nm")
print(f"apparent parabolic mass = {apparent_mass:.3f} m0")
print("AWAY FROM MIDGAP")
print(f"channel barrier = {channel_barrier:.1f} eV")
print(f"single-band kappa there = {kappa_single(channel_barrier):.3f} 1/nm")
print(f"two-band kappa there = {kappa_franz(channel_barrier):.3f} 1/nm")
ratio_channel = kappa_franz(channel_barrier) / kappa_single(channel_barrier)
print(f"kappa ratio there = {ratio_channel:.3f}")
print("NEGLECTED EFFECTS, MIDGAP EXAMPLE")
print(f"heavy valence mass = {mass*valence_mass_factor:.1f} m0")
print(f"kappa ratio, heavy valence band = {ratio_heavy:.3f}")
print(f"exponent S, heavy valence band = {ratio_heavy*s_single:.2f}")
print(f"diagonal curvature share = {diagonal_share:.1f}")
print(f"kappa ratio, diagonal share = {ratio_share:.3f}")
print(f"exponent S, diagonal share = {ratio_share*s_single:.2f}")
print(f"bias = {bias:.1f} V")
print(f"field = {field:.1f} MV/cm")
print(f"rough breakdown field = {breakdown_field:.0f} MV/cm")
print(f"fall of single-band S by bias = {s_single-s_single_bias:.3f}")
print(f"fall of two-band S by bias = {s_franz-s_franz_bias:.3f}")
print(f"optical permittivity = {optical_permittivity:.1f}")
print(f"image shift of each edge at centre = {image_centre:.3f} eV")
print(f"image factor on both exponents = {image_factor:.3f}")
print(f"fall of single-band S by image = {s_single*(1-image_factor):.2f}")
print(f"fall of two-band S by image = {s_franz*(1-image_factor):.2f}")
print(f"temperature = {temperature:.0f} K")
print(f"thermal energy kT = {kt:.4f} eV")
print(f"thermal gain, single-band = {heat_single:.4f}")
print(f"thermal gain, two-band = {heat_franz:.4f}")
print(f"thickness error = {thickness_error:.1f} nm")
print(f"single-band S change = {s_single*thickness_error/thickness:.2f}")
print(f"two-band S change = {s_franz*thickness_error/thickness:.2f}")
print("checks complete")
```

Printed output:

```
INPUTS (rough typical or illustrative values)
gap = 6.4 eV
midgap barrier = 3.2 eV
band-edge mass = 0.40 m0
thickness = 3.0 nm
hbar^2/(2 m0) = 0.03810 eV nm^2
hbar^2/(2 m) = 0.09525 eV nm^2
coupling P = 0.7808 eV nm
MIDGAP RESULTS
single-band kappa = 5.796 1/nm
two-band kappa = 4.099 1/nm
kappa ratio from slab transmission = 0.70711
single-band exponent S = 34.78
two-band exponent S = 24.59
single-band transmission, matched leads = 3.15e-15
two-band transmission, matched leads = 8.36e-11
two-band/single-band transmission = 2.65e+04
two-band thickness for single-band S = 4.24 nm
apparent parabolic mass = 0.200 m0
AWAY FROM MIDGAP
channel barrier = 2.7 eV
single-band kappa there = 5.324 1/nm
two-band kappa there = 4.048 1/nm
kappa ratio there = 0.760
NEGLECTED EFFECTS, MIDGAP EXAMPLE
heavy valence mass = 2.0 m0
kappa ratio, heavy valence band = 0.913
exponent S, heavy valence band = 31.75
diagonal curvature share = 0.4
kappa ratio, diagonal share = 0.722
exponent S, diagonal share = 25.12
bias = 0.3 V
field = 1.0 MV/cm
rough breakdown field = 8 MV/cm
fall of single-band S by bias = 0.828
fall of two-band S by bias = 0.036
optical permittivity = 3.0
image shift of each edge at centre = 0.111 eV
image factor on both exponents = 0.923
fall of single-band S by image = 2.69
fall of two-band S by image = 1.90
temperature = 300 K
thermal energy kT = 0.0259 eV
thermal gain, single-band = 1.0343
thermal gain, two-band = 1.0027
thickness error = 0.1 nm
single-band S change = 1.16
two-band S change = 0.82
checks complete
```
